**DSC cell volume from separate lattice counts**

For a lattice L1 with primitive volume V and a rotated copy L2, the program tests that D = L1 + L2 has primitive volume V/Σ. Here C = L1 ∩ L2 is the coincidence lattice and Σ = [L1 : C] is its index in L1. In exact integer arithmetic, the program obtains Σ from a count of coincident points, separately counts the distinct points of D per primitive cell of L1, and asserts that this number equals Σ for 195 cubic cases with Σ up to 31 and for a hexagonal Σ 7 rotation. For the cubic cases it also asserts that the reciprocal lattices have the same index. A pair of lattices with volume ratio 7/6 confirms the general rule V_D = V2/[L1 : C]. A brute-force search on a square lattice finds 125 pattern-preserving displacements in 25 cells, as Σ = 5 requires, while a 45 degree rotation gives ever shorter vectors as the search widens. For a Σ 5 boundary in titanium nitride, with rough typical parameters, the output gives a DSC cell of 0.003811 nm³, one fifth of the crystal primitive cell. It also sizes the mismatch caused by angular errors, axis spread and strain differences.

## Program and output

```python
# Result under test: for a lattice L1 (primitive volume V) and a rotated copy L2,
# the lattice D = L1 + L2 (displacement-shift-complete, DSC) has volume V / Sigma,
# where Sigma = [L1 : C] is the index of the coincidence lattice C = L1 n L2 in L1.
# Symbols: B = matrix whose columns are primitive vectors of L1, R = rotation,
# T = B^-1 R B = the vectors of L2 written in coordinates of L1 (rational matrix).
import itertools
import math
import numpy as np
import sympy as sp


def scaled(matrix):
    """Integer matrix A and least integer q with matrix = A / q."""
    q = int(sp.ilcm(1, *[entry.q for entry in matrix]))
    rows = [[int(matrix[i, j] * q) for j in range(3)] for i in range(3)]
    return np.array(rows, dtype=np.int64), q


def integer_box(q):
    return np.indices((q, q, q)).reshape(3, -1)


def coincidence_index(T):
    """Index [L1 : C]: L1 points in a periodic box per point that also belongs to L2."""
    A, q = scaled(T.inv())
    hits = int(np.all((A @ integer_box(q)) % q == 0, axis=0).sum())
    assert q**3 % hits == 0
    return q**3 // hits


def dsc_residues(T):
    """Distinct points of L1 + L2 inside one primitive cell of L1."""
    A, q = scaled(T)
    r = (A @ integer_box(q)) % q
    codes = np.unique((r[0] * q + r[1]) * q + r[2])
    return np.array([codes // q**2, (codes // q) % q, codes % q]), q


def dsc_points_per_cell(T):
    return dsc_residues(T)[0].shape[1]


def rotation(m, u, v, w):
    n = m*m + u*u + v*v + w*w
    return sp.Matrix([
        [m*m+u*u-v*v-w*w, 2*(u*v-m*w), 2*(u*w+m*v)],
        [2*(u*v+m*w), m*m-u*u+v*v-w*w, 2*(v*w-m*u)],
        [2*(u*w-m*v), 2*(v*w+m*u), m*m-u*u-v*v+w*w]]) / sp.Integer(n)


half = sp.Rational(1, 2)
bases = {
    "simple": sp.eye(3),
    "fcc": half * sp.Matrix([[0, 1, 1], [1, 0, 1], [1, 1, 0]]),
    "bcc": half * sp.Matrix([[-1, 1, 1], [1, -1, 1], [1, 1, -1]])}

# Many rotations of three cubic lattices: index of C and points of D per cell, found separately
cases, largest = 0, 0
for m in range(4):
    for u, v, w in itertools.combinations_with_replacement(range(4), 3):
        if math.gcd(m, u, v, w) != 1:
            continue
        R = rotation(m, u, v, w)
        assert R.T * R == sp.eye(3)
        for B in bases.values():
            T = B.inv() * R * B
            sigma = coincidence_index(T)
            assert dsc_points_per_cell(T) == sigma
            # reciprocal lattices: index of their own coincidence lattice
            assert coincidence_index(T.T.inv()) == sigma
            cases += 1
            largest = max(largest, sigma)
print("Cubic cases tested:", cases, "; largest Sigma:", largest)

print("fcc table: angle (degree), Sigma, DSC points per crystal cell")
B = bases["fcc"]
for quat in [(3, 1, 1, 1), (3, 0, 0, 1), (5, 1, 1, 1), (4, 0, 1, 1), (3, 0, 1, 1)]:
    R = rotation(*quat)
    T = B.inv() * R * B
    angle = math.degrees(math.acos((float(R.trace()) - 1) / 2))
    sigma, points = coincidence_index(T), dsc_points_per_cell(T)
    assert sigma == points
    print(f"  {angle:.2f}  {sigma}  {points}")

# Hexagonal lattice, rotation about the sixfold axis, in lattice coordinates
T_hex = sp.Matrix([[8, -5, 0], [5, 3, 0], [0, 0, 7]]) / 7
metric = sp.Matrix([[2, -1, 0], [-1, 2, 0], [0, 0, 5]])
assert T_hex.T * metric * T_hex == metric and T_hex.det() == 1
sigma_hex, points_hex = coincidence_index(T_hex), dsc_points_per_cell(T_hex)
assert sigma_hex == points_hex
angle_hex = math.degrees(math.acos((float(T_hex.trace()) - 1) / 2))
print(f"Hexagonal: angle {angle_hex:.2f} degree, Sigma {sigma_hex}, "
      f"DSC points per cell {points_hex}")

# Two lattices of unequal volume: V_D = V2 / [L1:C], not V1 / [L1:C]
T_gen = sp.Matrix([[9, 2, 0], [0, 4, 6], [3, 0, 6]]) / 6
volume_ratio = abs(T_gen.det())
index1, points_gen = coincidence_index(T_gen), dsc_points_per_cell(T_gen)
assert volume_ratio != 1
assert sp.Rational(1, points_gen) == volume_ratio / index1
assert points_gen != index1
print("Unequal volumes: V2/V1 =", volume_ratio, "; [L1:C] =", index1,
      "; DSC points per L1 cell =", points_gen)

# Brute-force search for displacements that preserve the two-coloured pattern:
# square lattice, Sigma 5, torus of 5 x 5 cells, displacement grid of 1/10 cell
size = 50
white = np.zeros((size, size), dtype=np.uint8)
white[::10, ::10] = 1
black = np.zeros_like(white)
for i, j in itertools.product(range(25), repeat=2):
    black[(2 * (3*i - 4*j)) % size, (2 * (4*i + 3*j)) % size] = 1
assert black.sum() == white.sum() == 25
allowed = set()
shifts = list(itertools.product(range(size), repeat=2))
for s in shifts:
    if np.array_equal(np.roll(white, s, axis=(0, 1)), white):
        allowed.add(np.roll(black, s, axis=(0, 1)).tobytes())
preserving = sum(np.roll(black, t, axis=(0, 1)).tobytes() in allowed for t in shifts)
assert preserving == 25 * 5
print("Square lattice, displacements tried:", len(shifts),
      "; preserving the pattern:", preserving, "in 25 cells")


# Without a full coincidence lattice the sum L1 + L2 has no shortest vector
def shortest_sum_vector(angle, reach):
    p, q = np.mgrid[-reach:reach + 1, -reach:reach + 1]
    x = math.cos(angle) * p - math.sin(angle) * q
    y = math.sin(angle) * p + math.cos(angle) * q
    length = np.hypot(x - np.round(x), y - np.round(y))
    return float(length[length > 1e-9].min())


reaches = (10, 100, 400)
sigma5 = [shortest_sum_vector(math.atan2(3, 4), r) for r in reaches]
irrational = [shortest_sum_vector(math.pi / 4, r) for r in reaches]
assert np.allclose(sigma5, 1 / math.sqrt(5), atol=1e-9)
assert irrational[0] > irrational[1] > irrational[2]
print("Square lattice: shortest vector found in L1+L2 (lattice parameters)")
for r, good, bad in zip(reaches, sigma5, irrational):
    print(f"  coefficients up to {r}: Sigma 5 {good:.4f}; 45 degree {bad:.5f}")


# Worked example: TiN barrier film, Sigma 5 tilt boundary about [001]
def shortest_basis(vectors):
    """Three shortest independent vectors; in three dimensions they form a basis."""
    order = sorted(vectors.T.tolist(),
                   key=lambda x: (round(float(np.linalg.norm(x)), 9),
                                  [-round(c, 9) for c in x]))
    chosen = []
    for vector in order:
        trial = np.array(chosen + [vector])
        if np.linalg.matrix_rank(trial, tol=1e-8) == len(trial):
            chosen.append(vector)
        if len(chosen) == 3:
            break
    return np.array(chosen)


a = 0.424               # nm, rough lattice parameter of TiN
width = 15.0            # nm, rough column width
expansion = 9e-6        # 1/K, rough linear thermal expansion
heating = 400.0         # K
angle_error = 1.0       # degree, departure from the exact coincidence angle
axis_spread = 3.0       # degree, spread of column axes
strain_difference = 1e-3

R = rotation(3, 0, 0, 1)
T = B.inv() * R * B
sigma = coincidence_index(T)
B_num = np.array(B.tolist(), dtype=float)              # in units of a
V = a**3 * abs(np.linalg.det(B_num))

residues, q = dsc_residues(T)
cell_shifts = integer_box(5) - 3
dsc_coords = (residues[:, :, None] / q + cell_shifts[:, None, :]).reshape(3, -1)
dsc = shortest_basis(B_num @ dsc_coords)               # rows, in units of a
V_D = a**3 * abs(np.linalg.det(dsc))

A_inv, q_inv = scaled(T.inv())
crystal_coords = integer_box(13) - 6
coincident = np.all((A_inv @ crystal_coords) % q_inv == 0, axis=0)
csl = shortest_basis(B_num @ crystal_coords[:, coincident])
V_C = a**3 * abs(np.linalg.det(csl))
assert math.isclose(V_D, V / sigma, rel_tol=1e-9)
assert math.isclose(V_C * V_D, V**2, rel_tol=1e-9)

print(f"TiN: lattice parameter {a} nm, column width {width} nm (rough)")
print("Sigma:", sigma)
print(f"Crystal primitive volume V: {V:.6f} nm^3")
print(f"Coincidence cell volume: {V_C:.6f} nm^3")
print(f"DSC cell volume: {V_D:.6f} nm^3 ; V/V_D = {V / V_D:.4f}")
print("DSC basis, in units of a/10:")
for vector in dsc:
    tenths = np.round(10 * vector).astype(int)
    assert np.allclose(tenths, 10 * vector, atol=1e-9)
    print("  ", tenths.tolist(), f"length {a * np.linalg.norm(vector):.4f} nm")
print("Coincidence basis, in units of a/2:")
for vector in csl:
    halves = np.round(2 * vector).astype(int)
    assert np.allclose(halves, 2 * vector, atol=1e-9)
    print("  ", halves.tolist(), f"length {a * np.linalg.norm(vector):.4f} nm")

b = a * np.linalg.norm(dsc[0])
crystal_b = a * np.linalg.norm(shortest_basis(B_num @ crystal_coords)[0])
print(f"Shortest crystal translation: {crystal_b:.4f} nm")
print(f"Squared-length ratio, crystal to DSC: {(crystal_b / b)**2:.3f}")

# Pattern shift s in L1 for the displacement dsc[0]: dsc[0] - s must lie in L2
T_inv = np.array(T.inv().tolist(), dtype=float)
rest = T_inv @ (np.linalg.solve(B_num, dsc[0])[:, None] - crystal_coords)
valid = np.all(np.abs(rest - np.round(rest)) < 1e-8, axis=0)
candidates = B_num @ crystal_coords[:, valid]
s = candidates[:, np.argmin(np.linalg.norm(candidates, axis=0))]
print("Shortest pattern shift, in units of a/2:", np.round(2 * s).astype(int).tolist(),
      f"length {a * np.linalg.norm(s):.4f} nm")

# Neglected effects: mismatch accumulated along the boundary
delta = math.radians(angle_error)
spacing = b / (2 * math.sin(delta / 2))
turn = np.array([[math.cos(delta), -math.sin(delta)],
                 [math.sin(delta), math.cos(delta)]])
mismatch = (turn - np.eye(2)) @ np.array([spacing, 0.0])
assert math.isclose(np.linalg.norm(mismatch), b, rel_tol=1e-9)
assert abs(mismatch[0]) < 0.01 * b      # Burgers vector is nearly normal to the plane
print(f"Angle error {angle_error} degree: dislocation spacing {spacing:.2f} nm, "
      f"{width / spacing:.2f} per column width")
print(f"Angle error giving one dislocation per column: "
      f"{math.degrees(2 * math.asin(b / (2 * width))):.3f} degree")
spread_mismatch = 2 * width * math.sin(math.radians(axis_spread) / 2)
print(f"Axis spread {axis_spread} degree: mismatch over a column "
      f"{spread_mismatch:.3f} nm = {spread_mismatch / b:.2f} DSC vectors")
strain_mismatch = strain_difference * width
print(f"Strain difference {100 * strain_difference:.1f} percent: mismatch "
      f"{strain_mismatch:.4f} nm = {strain_mismatch / b:.3f} DSC vectors")
print(f"Same strain difference, along the shortest DSC vector: dislocation spacing {b / strain_difference:.1f} nm")
growth = (1 + expansion * heating)**3 - 1
print(f"Expansion {expansion:.1e} 1/K, heating {heating:.0f} K: "
      f"all cell volumes grow by {100 * growth:.2f} percent")
print("checks complete")
```

Output:

```
Cubic cases tested: 195 ; largest Sigma: 31
fcc table: angle (degree), Sigma, DSC points per crystal cell
  60.00  3  3
  36.87  5  5
  38.21  7  7
  38.94  9  9
  50.48  11  11
Hexagonal: angle 38.21 degree, Sigma 7, DSC points per cell 7
Unequal volumes: V2/V1 = 7/6 ; [L1:C] = 7 ; DSC points per L1 cell = 6
Square lattice, displacements tried: 2500 ; preserving the pattern: 125 in 25 cells
Square lattice: shortest vector found in L1+L2 (lattice parameters)
  coefficients up to 10: Sigma 5 0.4472; 45 degree 0.07107
  coefficients up to 100: Sigma 5 0.4472; 45 degree 0.00505
  coefficients up to 400: Sigma 5 0.4472; 45 degree 0.00209
TiN: lattice parameter 0.424 nm, column width 15.0 nm (rough)
Sigma: 5
Crystal primitive volume V: 0.019056 nm^3
Coincidence cell volume: 0.095281 nm^3
DSC cell volume: 0.003811 nm^3 ; V/V_D = 5.0000
DSC basis, in units of a/10:
   [3, 1, 0] length 0.1341 nm
   [1, -3, 0] length 0.1341 nm
   [2, -1, 5] length 0.2322 nm
Coincidence basis, in units of a/2:
   [0, 0, 2] length 0.4240 nm
   [2, -1, 1] length 0.5193 nm
   [1, 2, 1] length 0.5193 nm
Shortest crystal translation: 0.2998 nm
Squared-length ratio, crystal to DSC: 5.000
Shortest pattern shift, in units of a/2: [0, 1, -1] length 0.2998 nm
Angle error 1.0 degree: dislocation spacing 7.68 nm, 1.95 per column width
Angle error giving one dislocation per column: 0.512 degree
Axis spread 3.0 degree: mismatch over a column 0.785 nm = 5.86 DSC vectors
Strain difference 0.1 percent: mismatch 0.0150 nm = 0.112 DSC vectors
Same strain difference, along the shortest DSC vector: dislocation spacing 134.1 nm
Expansion 9.0e-06 1/K, heating 400 K: all cell volumes grow by 1.08 percent
checks complete
```
